# Strong impurity and vacancy resonances on the honeycomb lattice

A hydrogen atom bonded to one carbon atom of a graphene channel acts on that atom like a strong, energy-dependent site potential. The potential produces a resonance near the Dirac point, the energy at which the two bands touch. This tutorial finds the resonance twice, first from the lattice Green function and then by matching standing waves.

## Model and conventions

Each carbon atom carries one orbital at energy zero, so the Dirac point is at $E=0$. Nearest neighbours are coupled by $-t$ with $t>0$. The lattice constant is $a$, the two sublattices are A and B, and densities of states are per spin direction. The impurity sits at the A site called 0.

The hydrogen orbital has energy $\varepsilon_H$, couples to site 0 by $V$, and is orthogonal to the carbon orbitals. Let $\chi$ be its amplitude and $\alpha(0)$ the amplitude on site 0. The hydrogen equation is

$$E\chi=\varepsilon_H\chi+V\alpha(0).$$

Solving for $\chi$ and inserting $V\chi$ in the equation of site 0 gives the site potential

$$U(E)=\frac{V^2}{E-\varepsilon_H}.$$

A constant $U$ describes a static impurity, and $|U|\to\infty$ describes a vacancy. At $E=\varepsilon_H$ the hydrogen equation forces $\alpha(0)=0$, so at this energy the adatom acts on the rest of the sheet as a vacancy does.

## The result

Define

$$c=\frac{1}{\sqrt3\,\pi t^2},\qquad D=3t,\qquad \ell(E)=\ln\frac{D}{|E|}.$$

To leading order in $|E|/t$, the Green function of site 0 in the clean sheet is

$$G_{00}(E)=c\left[E\ln\frac{E^2}{D^2}-i\pi|E|\right].$$

The resonance energy obeys

$$E_r=-\frac{1}{2c\,U(E_r)\,\ell_r},\qquad \ell_r=\ell(E_r).$$

For constant $U$ the half width at half maximum $\gamma$ satisfies

$$\frac{\gamma}{|E_r|}=\frac{\pi}{2(\ell_r-1)}\;\to\;\frac{\pi}{2\ell_r}\quad(\ell_r\to\infty).$$

A vacancy has a zero-energy state on the other sublattice whose envelope decays as $1/r$. The local density of states on each of its three neighbours rises as $1/(|E|\ln^2|E|)$.

## Derivation 1: the lattice Green function

**Step 1. Reduce the lattice sum.** Let $\theta_1,\theta_2$ be the Bloch phases along two primitive vectors that enclose 60°. The off-diagonal element of the Bloch Hamiltonian is $-tf$ with $f=1+e^{i\theta_1}+e^{i\theta_2}$. Inverting the two-by-two matrix $z-H$ gives

$$G_{00}(z)=\left\langle\frac{z}{z^2-t^2|f|^2}\right\rangle,$$

where the brackets average over both phases. Put $z=i\eta t$ with $\eta>0$. Then

$$G_{00}=-\frac{i\eta}{t}\,I(\eta),\qquad I(\eta)=\left\langle\frac{1}{\eta^2+|f|^2}\right\rangle .$$

With $u=\theta_1-\theta_2$ and $y=(\theta_1+\theta_2)/2$,

$$|f|^2=3+2\cos u+4\cos\frac u2\cos y .$$

The average of $1/(p+q\cos y)$ over $y$ is $1/\sqrt{p^2-q^2}$ for $p>|q|$. Therefore

$$I=\frac1\pi\int_0^\pi\frac{du}{\sqrt{(1+2\cos u)^2+2\eta^2(3+2\cos u)+\eta^4}} .$$

**Step 2. Find the closed form.** The substitution $T=\tan(u/2)$ turns this into

$$I=\frac2\pi\int_0^\infty\frac{dT}{\sqrt{(1+\eta^2)^2T^4+(2\eta^4+12\eta^2-6)T^2+(1+\eta^2)(9+\eta^2)}} .$$

Rescale $T$ so that the first and last coefficients become equal, and write the new variable as $\tan(\varphi/2)$. The integral becomes a complete elliptic integral:

$$I=\frac{2K(m)}{\pi Q},\qquad Q^4=(1+\eta^2)^3(9+\eta^2),\qquad m=\frac12+\frac{3-6\eta^2-\eta^4}{2Q^2}.$$

Here $K(m)=\int_0^{\pi/2}d\varphi\,(1-m\sin^2\varphi)^{-1/2}$.

**Step 3. Go to low energy.** For small $\eta$, $Q\to\sqrt3$ and $1-m\to16\eta^2/9$. Since $K(m)\to\frac12\ln[16/(1-m)]$ as $m\to1$,

$$I\to\frac{1}{\sqrt3\,\pi}\ln\frac{9}{\eta^2},\qquad G_{00}(z)\to c\,z\ln\left(-\frac{z^2}{D^2}\right),\qquad D=3t .$$

Near $m=1$, $K$ is a power series in $1-m$ plus $\ln(1-m)$ times another such series. The leading form can therefore be continued to $z=E+i0$. There $-z^2$ lies just below the negative real axis for $E>0$ and just above it for $E<0$, so the logarithm is $\ln(E^2/D^2)-i\pi\,\mathrm{sgn}E$. This gives the stated $G_{00}(E)$. The clean local density of states is $\rho_0=-\mathrm{Im}\,G_{00}/\pi=c|E|$.

**Step 4. Add the impurity.** Dyson's equation for a potential on one site gives

$$\tilde G_{00}=\frac{G_{00}}{1-UG_{00}},\qquad 1-UG_{00}=1+2cUE\ell+i\pi cU|E| .$$

The local density of states on site 0 is consequently

$$\tilde\rho_0=\frac{c|E|}{(1+2cUE\ell)^2+(\pi cUE)^2}.$$

The resonance is defined by the zero of the first bracket, which gives $E_r=-1/(2cU\ell_r)$. A repulsive potential, $U>0$, puts it below the Dirac point.

For constant $U$ the condition reads $|E|\ell=1/(2c|U|)$. The left side rises with $|E|$ up to $|E|=D/e$, where $\ell=1$. A root with $\ell_r>1$ exists if $2c|U|D>e$, and this root is the one meant here.

**Step 5. Find the width.** Since $d(E\ell)/dE=\ell-1$, near the resonance

$$1-UG_{00}\approx2cU(\ell_r-1)(E-E_r)+i\pi cU|E_r| .$$

The factor $1/|1-UG_{00}|^2$ is then a Lorentzian with half width $\gamma=\pi|E_r|/[2(\ell_r-1)]$.

For hydrogen the slope of $U(E)$ also enters. Eliminating the sheet instead of the hydrogen orbital gives the orbital's Green function

$$G_{HH}=\frac{1}{E-\varepsilon_H-V^2G_{00}} .$$

The real part of the denominator vanishes at

$$E_r=\frac{\varepsilon_H}{1+2cV^2\ell_r},$$

which is the general condition with $U=U(E_r)$. The slope of the real part is $1+2cV^2(\ell_r-1)$ and the imaginary part is $\pi cV^2|E_r|$, so

$$\frac{\gamma_H}{|E_r|}=\frac{\pi}{2(\ell_r-1)+1/(cV^2)} .$$

**Step 6. Remove the atom.** For $|U|\to\infty$ the Green function on a neighbour $j$ becomes

$$\tilde G_{jj}=G_{jj}-\frac{G_{j0}G_{0j}}{G_{00}} .$$

The equation of motion at site 0, with three equivalent neighbours, gives $G_{j0}=G_{0j}=(1-EG_{00})/(3t)$, which tends to $1/(3t)$. The leading local density of states is then

$$\tilde\rho_j=\frac{1}{9\pi t^2}\,\mathrm{Im}\frac1{G_{00}}=\frac{1}{9ct^2|E|\,(4\ell^2+\pi^2)} .$$

This is the $1/(|E|\ln^2|E|)$ law. The remaining terms vanish as $E\to0$.

**Step 7. Find the shape of the vacancy state.** At $E=0$ the Green function from site 0 to the B sublattice has the Fourier transform $1/(tf)$. Multiplying by $f$ sums over the three neighbours of an A site, and this sum is zero at every A site except 0. With site 0 removed, the function is a zero-energy solution. On the row of B sites numbered $m$ along the first primitive vector, the average over $\theta_2$ is $1/(1+e^{i\theta_1})$ where $|1+e^{i\theta_1}|>1$ and zero where this modulus is below 1. Hence

$$\psi_m=\frac{1}{2\pi t}\int_0^{2\pi/3}\frac{\cos[(m-\frac12)\theta]}{\cos(\theta/2)}\,d\theta\;\to\;\frac{\sin[(2m-1)\pi/3]}{\pi t\,(m-\frac12)} .$$

The limit for large $m$ follows from integration by parts. Because $(m-\frac12)a$ is the distance from site 0 along the row, the envelope decays as $1/r$.

**Step 8. Sum over all sites.** The total change differs from the local one. The cofactor rule for the inverse matrix gives $\det(E-H_{\rm vac})/\det(E-H)=G_{00}$, so the total change is $-\frac1\pi\,\mathrm{Im}\,d\ln G_{00}/dE$. The factor $z$ in $G_{00}$ contributes a delta function and the logarithm contributes a depletion:

$$\Delta\rho_{\rm tot}=\delta(E)-\frac{2}{|E|\,(4\ell^2+\pi^2)} .$$

The positive $1/(|E|\ln^2|E|)$ law thus belongs to the local density beside the vacancy.

## Derivation 2: matching standing waves

This route uses real amplitudes $\alpha$ on A and $\beta$ on B. It joins a static lattice solution near the impurity to a free wave far away.

**Step 1. Eliminate the B sublattice.** The lattice equations are

$$E\beta=-t\sum_{\rm nn}\alpha,\qquad E\alpha(\mathbf R)=-t\sum_{\rm nn}\beta+U\alpha(0)\,\delta_{\mathbf R,0} .$$

Multiplying the second by $E$ and inserting the first gives

$$\left(\frac{E^2}{t^2}-M\right)\alpha(\mathbf R)=q\,\delta_{\mathbf R,0},\qquad q=\frac{EU\alpha(0)}{t^2} .$$

Here $M\alpha$ is $3\alpha(\mathbf R)$ plus the sum of $\alpha$ over the six nearest A sites. On a Bloch wave $M$ equals $|f|^2$, which vanishes at the two valleys $\pm\mathbf K$. At a small wave vector $\mathbf p$ from a valley, $|f|^2\approx\frac34a^2p^2$.

**Step 2. Solve near the impurity.** Where the wave phase is small, drop $E^2/t^2$. The function $\cos\mathbf K\cdot\mathbf R$ satisfies $M\alpha=0$ and equals 1 at site 0. A solution with the source is

$$\alpha(\mathbf R)=\alpha(0)\cos\mathbf K\cdot\mathbf R+q\,P(\mathbf R),\qquad P(\mathbf R)=\left\langle\frac{\cos\mathbf K\cdot\mathbf R-\cos\mathbf k\cdot\mathbf R}{|f|^2}\right\rangle .$$

This $P$ obeys $-MP=\delta_{\mathbf R,0}$ and $P(0)=0$.

**Step 3. Find $P$ at large distance.** Take $\mathbf R$ of length $na$ along the difference of the two primitive vectors, with $n$ a multiple of 3, so that $\cos\mathbf K\cdot\mathbf R=1$. Averaging over $y$ leaves

$$P=\frac1\pi\int_0^\pi\frac{1-\cos nu}{|1+2\cos u|}\,du .$$

Cut out a small interval of half width $\delta$ around $u=2\pi/3$. Outside it the cosine averages out for large $n$. The primitive of $1/(1+2\cos u)$ is $\frac{1}{\sqrt3}\ln\left|\frac{\sqrt3+T}{\sqrt3-T}\right|$ with $T=\tan(u/2)$, and the two outer pieces add up to $\frac{2}{\sqrt3}\ln(\sqrt3/\delta)$. Inside, the denominator is $\sqrt3|v|$ with $v=u-2\pi/3$, and the integral is $\frac{2}{\sqrt3}[\ln(n\delta)+\gamma_E]$, where $\gamma_E$ is Euler's constant. The cut cancels:

$$P\to\frac{2}{\sqrt3\,\pi}\left[\ln\frac{\sqrt3\,r}{a}+\gamma_E\right],\qquad r=na .$$

Near each valley $|f|^2$ depends on $p$ alone. The logarithm therefore holds in every direction, multiplied by $\cos\mathbf K\cdot\mathbf R$.

**Step 4. Solve far from the impurity.** Write $\alpha=\phi(r)\cos\mathbf K\cdot\mathbf R$ with a smooth envelope $\phi$. Then $M$ acts as $-\frac34a^2\nabla^2$, and $\phi$ is a circular wave with $k=2|E|/(\sqrt3\,ta)$:

$$\phi=A\,[J_0(kr)\cos\delta_0-Y_0(kr)\sin\delta_0] .$$

For small $kr$, $J_0\to1$ and $Y_0\to\frac2\pi[\ln(kr/2)+\gamma_E]$.

**Step 5. Match.** In the range $a\ll r\ll1/k$ both forms hold. Equal coefficients of $\ln r$ require $A\sin\delta_0=-q/\sqrt3$. The constants then give

$$A\cos\delta_0=\alpha(0)+\frac{2q}{\sqrt3\,\pi}\ln\frac{2\sqrt3}{ka}=\alpha(0)+\frac{2q}{\sqrt3\,\pi}\ln\frac{3t}{|E|} .$$

Euler's constant has cancelled, and $D=3t$ agrees with the first derivation. Inserting $q$,

$$A\cos\delta_0=\alpha(0)(1+2cUE\ell),\qquad A\sin\delta_0=-\pi cUE\,\alpha(0) .$$

The resonance is the point where $\cos\delta_0=0$, which gives $E_r=-1/(2cU\ell_r)$.

**Step 6. Find the width.** Squaring and adding the two relations yields

$$\frac{\alpha(0)^2}{A^2}=\frac{1}{(1+2cUE\ell)^2+(\pi cUE)^2} .$$

Linearising $E\ell$ about $E_r$ with slope $\ell_r-1$ gives $\gamma/|E_r|=\pi/[2(\ell_r-1)]$ for constant $U$. For hydrogen, $\chi=V\alpha(0)/(E-\varepsilon_H)$ gives

$$\frac{\chi^2}{A^2}=\frac{V^2}{(E-\varepsilon_H+2cV^2E\ell)^2+(\pi cV^2E)^2} .$$

The slope of the first bracket is $1+2cV^2(\ell_r-1)$, and the ratio of $\pi cV^2|E_r|$ to it is the hydrogen half width $\gamma_H$.

**Step 7. Take the vacancy limit.** Let $|U|\to\infty$ and $\alpha(0)\to0$ with $S=U\alpha(0)$ fixed. Then $\alpha=qP$ with $q=ES/t^2$, and the first lattice equation gives $\beta=-(S/t)\sum_{\rm nn}P$, which stays finite as $E\to0$. Near a valley the sum over three neighbours acts on the envelope as a first derivative with factor $\frac{\sqrt3}{2}a$. The derivative of the logarithm is $1/r$, so each valley contributes an amplitude of magnitude $aS/(2\pi tr)$.

At site 0 the second lattice equation gives $\beta=S/(3t)$ on each of the three neighbours as $E\to0$. The matching relations give $A^2=c^2E^2S^2(4\ell^2+\pi^2)$.

To turn amplitudes into densities, count states. Two valleys, a cell area $\frac{\sqrt3}{2}a^2$ and half the weight on A give a clean density $\frac12\cdot\frac{\sqrt3}{2}a^2\cdot\frac{k}{\pi}\frac{dk}{d|E|}=c|E|$ at site 0, where the clean wave has amplitude $A$. In a large disc, the norm at given $A$ and the level spacing do not depend on $\delta_0$ to leading order in the radius. The neighbour's density is therefore

$$\tilde\rho_j=c|E|\,\frac{\beta^2}{A^2}=\frac{1}{9ct^2|E|\,(4\ell^2+\pi^2)},$$

as in the first derivation.

## Numbers for a model channel

Take the assumed parameters $t=$ 3 eV, $V=$ 6 eV and $\varepsilon_H=$ 0.3 eV. The adatom resonance then lies at 32.3 meV with a half width of 9.57 meV, or 0.296 of its energy. The equivalent site potential at resonance is −135 eV. It is negative because $E_r$ lies below $\varepsilon_H$, and a negative $U$ puts the resonance above the Dirac point.

For assumed static potentials in the same sheet:

| $U$ (eV) | $E_r$ (meV) | $\ell_r$ | $\gamma/E_r$ in magnitude |
|---|---|---|---|
| 30 | −220 | 3.71 | 0.579 |
| 100 | −46.5 | 5.27 | 0.368 |
| 300 | −12.4 | 6.59 | 0.281 |

A stronger potential moves the resonance towards the Dirac point and makes it narrower relative to its energy. The logarithm makes this relative narrowing slow: from the first row to the last, $U$ grows by a factor of 10.0 and the relative width falls by a factor of 2.06.

Beside a vacancy in this model, at 10 meV from the Dirac point, the leading local density of states is 1520 times that of the clean sheet.

## What each route assumes

Both routes assume one orbital per carbon atom, nearest-neighbour hopping, an undistorted infinite sheet, independent electrons and a single impurity. Both take $|E|\ll t$, and the Lorentzian widths also need the linear expansion about $E_r$.

**The Green-function route** assumes that the impurity acts on one site, so that Dyson's equation closes on $G_{00}$. It takes the low-energy limit after the lattice integral has been done in closed form, and it needs the continuation from imaginary to real energy.

**The matching route** assumes a range $a\ll r\ll1/k$ in which the static lattice solution and the free wave both hold. It works at real energy throughout, and it needs the count of states in a large disc to turn amplitudes into densities.